# The symmetric collinear H3 saddle by full configuration interaction: a program that tests the result

```python
"""Full configuration interaction (FCI) for the symmetric collinear H3 saddle.

Result under test: at the collinear point with equal bonds R the modes obey
  lambda_sym  = A_sym / (2 m)          (positive)
  lambda_anti = 3 A_anti / (2 m)       (negative: imaginary frequency)
  lambda_bend = 6 A_bend / (m R^2)     (positive, twofold degenerate)
m: proton mass; lambda: squared angular frequency.
A_sym, A_anti: second derivatives of the energy in d for the bond pairs
(R+d, R+d) and (R+d, R-d); A_bend: second derivative in the bend angle.
The formulas are tested against a full 9 x 9 Cartesian Hessian.
Electronic work is in atomic units. Negative wavenumbers mean imaginary ones.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import ao2mo, fci, gto, scf

HARTREE = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
PM = BOHR / 1e-12
EV = HARTREE / const.e
MASS = const.m_p


def molecule(coords, basis):
    atoms = [("H", tuple(float(x) for x in xyz)) for xyz in coords]
    return gto.M(atom=atoms, unit="Bohr", basis=basis,
                 spin=len(atoms) % 2, verbose=0)


def inverse_root(matrix):
    values, vectors = np.linalg.eigh(matrix)
    return (vectors / np.sqrt(values)) @ vectors.T


def nuclear_repulsion(coords):
    return sum(1.0 / np.linalg.norm(coords[a] - coords[b])
               for a in range(len(coords)) for b in range(a))


def orbital_integrals(mol, orbitals):
    """One-electron matrix and (pq|rs) in the given orthonormal orbitals."""
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    n = core.shape[0]
    eri = ao2mo.restore(1, mol.intor("int2e", aosym="s8"), n)
    for _ in range(4):
        eri = np.tensordot(eri, orbitals, axes=(0, 0))
    return orbitals.T @ core @ orbitals, eri


def pair_matrix(eri):
    n = eri.shape[0]
    return np.ascontiguousarray(eri.transpose(0, 2, 1, 3)).reshape(n*n, n*n)


def lowest_state(apply_h, diagonal, guess, tolerance=3e-7):
    """Davidson iteration for the lowest eigenpair."""
    shape = guess.shape
    vector = guess.ravel() / np.linalg.norm(guess)
    basis, images = [], []
    for _ in range(120):
        basis.append(vector)
        images.append(apply_h(vector.reshape(shape)).ravel())
        b, w = np.array(basis), np.array(images)
        small = b @ w.T
        values, vectors = np.linalg.eigh(0.5 * (small + small.T))
        energy, mix = values[0], vectors[:, 0]
        state = mix @ b
        residual = mix @ w - energy * state
        if np.linalg.norm(residual) < tolerance:
            return energy, state.reshape(shape)
        gap = diagonal.ravel() - energy
        gap[np.abs(gap) < 1e-2] = 1e-2
        vector = residual / gap
        vector /= np.linalg.norm(vector)
        for _ in range(3):
            vector = vector - b.T @ (b @ vector)
            vector /= np.linalg.norm(vector)
    raise RuntimeError("Davidson iteration did not converge, residual "
                       f"{np.linalg.norm(residual):.1e}")


class ThreeElectronFCI:
    """Tensor c[i,j,k]: electrons i, j spin up (antisymmetric), k spin down.

    Only the independent components i < j are stored, as rows of a matrix,
    so rounding errors cannot break the antisymmetry.
    """

    def __init__(self, basis, bond):
        self.basis = basis
        field = scf.ROHF(molecule(h3(bond, bond), basis))
        field.kernel()
        self.reference = np.array(field.mo_coeff)
        self.size = self.reference.shape[1]
        self.rows, self.columns = np.triu_indices(self.size, 1)
        self.state = np.zeros((len(self.rows), self.size))
        self.state[0, 0] = 1.0      # up electrons in orbitals 0, 1; down in 0

    def tensor(self, packed):
        c = np.zeros((self.size,) * 3)
        c[self.rows, self.columns] = packed
        c[self.columns, self.rows] = -packed
        return c

    def energy(self, coords):
        mol = molecule(coords, self.basis)
        c0 = self.reference
        metric = c0.T @ mol.intor("int1e_ovlp") @ c0
        h, eri = orbital_integrals(mol, c0 @ inverse_root(metric))
        n = self.size
        pair = pair_matrix(eri)
        coulomb = np.einsum("iijj->ij", eri)
        exchange = np.einsum("ijij->ij", eri)
        d = np.diag(h)
        diagonal = (d[:, None, None] + d[None, :, None] + d[None, None, :]
                    + (coulomb - exchange)[:, :, None]
                    + coulomb[:, None, :] + coulomb[None, :, :])

        def apply_h(packed):
            c = self.tensor(packed)
            up_up = (pair @ c.reshape(n*n, n)).reshape(n, n, n)
            swapped = np.ascontiguousarray(c.transpose(0, 2, 1))
            up_down = (pair @ swapped.reshape(n*n, n)).reshape(n, n, n)
            first = np.tensordot(h, c, axes=(1, 0)) + up_down.transpose(0, 2, 1)
            full = first - first.transpose(1, 0, 2) + c @ h + up_up
            return full[self.rows, self.columns]

        value, self.state = lowest_state(
            apply_h, diagonal[self.rows, self.columns], self.state)
        return value + nuclear_repulsion(coords)


def h3(r1, r2, bend=0.0):
    return np.array([[0.0, 0.0, -r1], [0.0, 0.0, 0.0],
                     [r2 * np.sin(bend), 0.0, r2 * np.cos(bend)]])


def h2_energy(r, basis):
    """Two-electron FCI by diagonalizing the whole product space."""
    coords = np.array([[0.0, 0.0, 0.0], [0.0, 0.0, r]])
    mol = molecule(coords, basis)
    h, eri = orbital_integrals(mol, inverse_root(mol.intor("int1e_ovlp")))
    one = np.eye(len(h))
    full = np.kron(h, one) + np.kron(one, h) + pair_matrix(eri)
    low = eigh(full, eigvals_only=True, subset_by_index=[0, 0])[0]
    return low + nuclear_repulsion(coords)


def atom_energy(basis):
    mol = molecule(np.zeros((1, 3)), basis)
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return eigh(core, mol.intor("int1e_ovlp"), eigvals_only=True)[0]


def minimum(function, guess, repeats):
    """Minimum and curvature from a quartic through five points."""
    for _ in range(repeats):
        offsets = 0.03 * np.arange(-2, 3)
        curve = np.poly1d(np.polyfit(
            offsets, [function(guess + x) for x in offsets], 4))
        shift = 0.0
        for _ in range(20):
            shift -= curve.deriv(1)(shift) / curve.deriv(2)(shift)
        assert abs(shift) < 0.06, "minimum lies outside the fitted range"
        guess += shift
    return guess, curve.deriv(2)(shift)


def wavenumber(lam):
    """Signed wavenumber in 1/cm from a squared angular frequency in 1/s^2."""
    return np.sign(lam) * np.sqrt(abs(lam)) / (2*np.pi*const.c) / 100


def analyse(basis, guess, repeats):
    solver = ThreeElectronFCI(basis, guess)
    bond, a_sym = minimum(lambda r: solver.energy(h3(r, r)), guess, repeats)
    e0 = solver.energy(h3(bond, bond))
    step, angle = 0.01, 0.02
    a_anti = 2*(solver.energy(h3(bond+step, bond-step)) - e0) / step**2
    a_bend = 2*(solver.energy(h3(bond, bond, angle)) - e0) / angle**2
    si = HARTREE / BOHR**2
    r_h2, a_h2 = minimum(lambda r: h2_energy(r, basis), 1.42, 1)
    e_h2, e_h = h2_energy(r_h2, basis), atom_energy(basis)
    return dict(solver=solver, bond=bond, energy=e0, a_sym=a_sym*si,
                a_anti=a_anti*si, a_bend=a_bend*HARTREE, r_h2=r_h2,
                e_h2=e_h2, e_h=e_h, barrier=(e0 - e_h2 - e_h)*EV,
                sym=wavenumber(a_sym*si/(2*MASS)),
                anti=wavenumber(3*a_anti*si/(2*MASS)),
                bend=wavenumber(6*a_bend*HARTREE/(MASS*(bond*BOHR)**2)),
                h2=wavenumber(2*a_h2*si/MASS))


def library_fci(coords, basis, electrons, roots=1, dense=400):
    """Separate determinant-based FCI from the program library."""
    mol = molecule(coords, basis)
    field = scf.RHF(mol)
    field.kernel()
    c = field.mo_coeff
    h = c.T @ field.get_hcore() @ c
    values, _ = fci.direct_spin1.FCI().kernel(
        h, ao2mo.kernel(mol, c), c.shape[1], electrons, nroots=roots,
        pspace_size=dense, ecore=mol.energy_nuc())
    return np.atleast_1d(values)


# ---- saddle in the small basis, and test of the FCI energies
small = analyse("cc-pvdz", 1.76, 2)
solver, R = small["solver"], small["bond"]
saddle = h3(R, R)
E0 = solver.energy(saddle)
c = solver.tensor(solver.state) / np.sqrt(2)
quartet = np.sum(((c + c.transpose(1, 2, 0) + c.transpose(2, 0, 1)) / 3)**2)
assert quartet < 1e-8
levels = library_fci(saddle, "cc-pvdz", (2, 1), roots=2, dense=2000)
fci_difference = abs(levels[0] - E0)
assert fci_difference < 1e-8
gap = (levels[1] - levels[0]) * EV
assert gap > 1.0
bent = h3(1.6, 2.0, 0.5)
assert abs(library_fci(bent, "cc-pvdz", (2, 1))[0] - solver.energy(bent)) < 1e-8
pair_coords = np.array([[0, 0, 0], [0, 0, small["r_h2"]]], dtype=float)
assert abs(library_fci(pair_coords, "cc-pvdz", (1, 1))[0] - small["e_h2"]) < 1e-8

# ---- full Cartesian Hessian, using no symmetry and no mode formula
h = 0.01
unit = np.eye(9) * h


def displaced(v):
    return solver.energy(saddle + v.reshape(3, 3))


plus = np.array([displaced(u) for u in unit])
minus = np.array([displaced(-u) for u in unit])
gradient = (plus - minus) / (2*h)
assert np.max(np.abs(gradient)) < 1e-4
hessian = np.diag((plus + minus - 2*E0) / h**2)
for i in range(9):
    for j in range(i):
        both = displaced(unit[i] + unit[j]) + displaced(-unit[i] - unit[j])
        hessian[i, j] = hessian[j, i] = (
            both + 2*E0 - plus[i] - minus[i] - plus[j] - minus[j]) / (2*h*h)
eigenvalues, modes = np.linalg.eigh(hessian)
cartesian = [wavenumber(x*HARTREE/BOHR**2/MASS) for x in eigenvalues]
zero_limit = 0.02 * eigenvalues[6]
assert np.sum(eigenvalues < -zero_limit) == 1
assert np.sum(np.abs(eigenvalues) < zero_limit) == 5
assert np.sum(eigenvalues > zero_limit) == 3
for value, formula in ((cartesian[0], small["anti"]), (cartesian[6], small["bend"]),
                       (cartesian[7], small["bend"]), (cartesian[8], small["sym"])):
    # allowance for the finite-difference truncation error
    assert abs(value / formula - 1) < 0.01
assert abs(cartesian[7] / cartesian[6] - 1) < 1e-3
zigzag = np.array([1, -2, 1]) / np.sqrt(6)
breathing = np.array([1, 0, -1]) / np.sqrt(2)
x_axis, y_axis, z_axis = np.eye(3)
anti_overlap = abs(modes[:, 0] @ np.kron(zigzag, z_axis))
bend_overlap = min(np.linalg.norm(modes[:, 6:8].T @ np.kron(zigzag, axis))
                   for axis in (x_axis, y_axis))
sym_overlap = abs(modes[:, 8] @ np.kron(breathing, z_axis))
assert min(anti_overlap, bend_overlap, sym_overlap) > 0.999

# ---- relaxed collinear scan from the saddle toward H + H2
scan = []
for r2 in (R, 2.1, 2.5, 3.2, 4.5):
    best = minimize_scalar(lambda r1: solver.energy(h3(r1, r2)),
                           bounds=(1.25, 1.9), method="bounded",
                           options={"xatol": 1e-5})
    scan.append((r2, best.x, (best.fun - small["e_h2"] - small["e_h"])*EV))
scan = np.array(scan)
assert abs(scan[0, 1] - R) < 1e-3
assert np.all(np.diff(scan[:, 1]) < 0) and np.all(np.diff(scan[:, 2]) < 0)
assert abs(scan[-1, 2]) < 0.25 * small["barrier"]

# ---- comparison with a larger basis (two bases do not establish convergence)
large = analyse("cc-pvtz", 1.76, 1)
for result in (small, large):
    assert result["anti"] < 0 < result["bend"] < result["sym"]
    assert result["barrier"] > 0

# ---- zero-point energy and tunnelling
zero_point = 0.5 * const.h * const.c * 100 / const.e * (
    small["sym"] + 2*small["bend"] - small["h2"])
omega = 2*np.pi*const.c*100*abs(small["anti"])
crossover = const.hbar * omega / (2*np.pi*const.k)
u = const.hbar * omega / (const.k * 2 * crossover)
transmission = u * quad(lambda x: np.exp(-u*x) / (1 + np.exp(-2*np.pi*x)),
                        -20, 20, points=[0], limit=200)[0]
assert abs(transmission - (u/2)/np.sin(u/2)) < 1e-6

print(f"Proton mass: {MASS:.6e} kg")
print(f"Basis functions, cc-pVDZ / cc-pVTZ: {solver.size} / {large['solver'].size}")
print(f"Cartesian displacement step: {h*PM:.4f} pm")
print("--- FCI/cc-pVDZ saddle")
print(f"Bond length R: {R*PM:.2f} pm = {R:.4f} bohr")
print(f"Total energy at saddle: {E0:.6f} hartree")
print(f"Difference from determinant FCI: {fci_difference:.1e} hartree")
print(f"Quartet weight in the state: {quartet:.1e}")
print(f"Gap to next electronic state: {gap:.2f} eV")
print(f"Largest Cartesian gradient: {np.max(np.abs(gradient)):.1e} hartree/bohr")
print(f"Curvature A_sym: {small['a_sym']:.2f} N/m")
print(f"Curvature A_anti: {small['a_anti']:.2f} N/m")
print(f"Curvature A_bend: {small['a_bend']:.4e} J/rad^2")
print("--- Wavenumbers (negative = imaginary): mode formula | Cartesian Hessian")
print(f"Antisymmetric stretch: {small['anti']:.1f} | {cartesian[0]:.1f} cm^-1")
print(f"Bend, first: {small['bend']:.1f} | {cartesian[6]:.1f} cm^-1")
print(f"Bend, second: {small['bend']:.1f} | {cartesian[7]:.1f} cm^-1")
print(f"Symmetric stretch: {small['sym']:.1f} | {cartesian[8]:.1f} cm^-1")
print(f"Largest of five near-zero modes: {max(map(abs, cartesian[1:6])):.1f} cm^-1")
print(f"Pattern overlaps anti / bend / sym: {anti_overlap:.5f} / "
      f"{bend_overlap:.5f} / {sym_overlap:.5f}")
print("--- Barrier and reactants, cc-pVDZ")
print(f"H2 bond length: {small['r_h2']*PM:.2f} pm")
print(f"H2 energy: {small['e_h2']:.6f} hartree")
print(f"H atom energy: {small['e_h']:.6f} hartree")
print(f"H2 harmonic wavenumber: {small['h2']:.1f} cm^-1")
print(f"Classical barrier: {small['barrier']:.4f} eV = "
      f"{small['barrier']*const.e*const.N_A/1000:.2f} kJ/mol")
print(f"Harmonic zero-point correction: {zero_point:+.4f} eV")
print(f"Barrier with zero-point correction: {small['barrier']+zero_point:.4f} eV")
print("--- Relaxed scan: r2 (pm), r1 (pm), energy above H + H2 (eV)")
for r2, r1, energy in scan:
    print(f"{r2*PM:.2f}, {r1*PM:.2f}, {energy:.4f}")
print("--- FCI/cc-pVTZ value and shift from cc-pVDZ")
print(f"Bond length: {large['bond']*PM:.2f} pm, shift {(large['bond']-R)*PM:+.2f} pm")
for key, label in (("anti", "Antisymmetric stretch"), ("bend", "Bend"),
                   ("sym", "Symmetric stretch")):
    print(f"{label}: {large[key]:.1f} cm^-1, shift {large[key]-small[key]:+.1f} cm^-1")
print(f"Classical barrier: {large['barrier']:.4f} eV, "
      f"shift {large['barrier']-small['barrier']:+.4f} eV")
print("--- Tunnelling estimate, cc-pVDZ")
print(f"Crossover temperature T_c: {crossover:.1f} K")
print(f"Parabolic transmission factor at 2 T_c: {transmission:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Proton mass: 1.672622e-27 kg
Basis functions, cc-pVDZ / cc-pVTZ: 15 / 42
Cartesian displacement step: 0.5292 pm
--- FCI/cc-pVDZ saddle
Bond length R: 94.33 pm = 1.7826 bohr
Total energy at saddle: -1.646621 hartree
Difference from determinant FCI: 1.2e-14 hartree
Quartet weight in the state: 1.8e-15
Gap to next electronic state: 6.75 eV
Largest Cartesian gradient: 6.9e-06 hartree/bohr
Curvature A_sym: 510.93 N/m
Curvature A_anti: -86.01 N/m
Curvature A_bend: 7.3742e-20 J/rad^2
--- Wavenumbers (negative = imaginary): mode formula | Cartesian Hessian
Antisymmetric stretch: -1474.4 | -1474.4 cm^-1
Bend, first: 915.3 | 915.3 cm^-1
Bend, second: 915.3 | 915.3 cm^-1
Symmetric stretch: 2074.8 | 2074.8 cm^-1
Largest of five near-zero modes: 25.1 cm^-1
Pattern overlaps anti / bend / sym: 1.00000 / 1.00000 / 1.00000
--- Barrier and reactants, cc-pVDZ
H2 bond length: 76.09 pm
H2 energy: -1.163673 hartree
H atom energy: -0.499278 hartree
H2 harmonic wavenumber: 4383.4 cm^-1
Classical barrier: 0.4444 eV = 42.88 kJ/mol
Harmonic zero-point correction: -0.0296 eV
Barrier with zero-point correction: 0.4147 eV
--- Relaxed scan: r2 (pm), r1 (pm), energy above H + H2 (eV)
94.33, 94.33, 0.4444
111.13, 82.97, 0.3964
132.29, 78.69, 0.2901
169.34, 76.64, 0.1319
238.13, 76.12, 0.0185
--- FCI/cc-pVTZ value and shift from cc-pVDZ
Bond length: 93.00 pm, shift -1.33 pm
Antisymmetric stretch: -1503.8 cm^-1, shift -29.3 cm^-1
Bend: 917.7 cm^-1, shift +2.4 cm^-1
Symmetric stretch: 2053.8 cm^-1, shift -20.9 cm^-1
Classical barrier: 0.4310 eV, shift -0.0134 eV
--- Tunnelling estimate, cc-pVDZ
Crossover temperature T_c: 337.6 K
Parabolic transmission factor at 2 T_c: 1.5708
ALL CHECKS PASSED
```
